Where do the ordering line and the Lifshitz point of the ANNNI model come from?

I am working through the axial next-nearest-neighbour Ising (ANNNI) model: ferromagnetic layers, a ferromagnetic coupling J₁ between adjacent layers and an antiferromagnetic coupling J₂ between second layers, with κ = −J₂/J₁. When I give every spin the same mean value, I get a critical temperature that falls linearly with κ, and nothing happens at κ = 1/4. Yet my notes say that the order becomes modulated there, and that the correlation length along the axis diverges with exponent 1/4 instead of 1/2. Comparing ground-state energies gives me a change at κ = 1/2 instead. How are these statements derived, and how do they fit together? I would also like to see numbers for a magnet that a field drives through the Lifshitz point.

Answer

A uniform mean field tests a single wave vector, q = 0. The paramagnet has to be tested against all wave vectors, and it gives way first at the one where the Fourier transform of the couplings is largest. That maximum leaves q = 0 at κ = 1/4. The value κ = 1/2 comes from a different minimisation, in which every spin has its full length.

1. Model and conventions

Put N spins sᵢ = ±1 on a stack of L square layers with periodic boundaries. The spacing within a layer is b and the distance between layers is a. Each spin has z₀ = 4 nearest neighbours in its own layer. The energy is

H = −½ Σᵢⱼ Jᵢⱼ sᵢ sⱼ − Σᵢ hᵢ sᵢ,   (1)

where the factor ½ makes each pair count once. The couplings are

Jᵢⱼ = J₀ > 0 for nearest neighbours within a layer,
Jᵢⱼ = J₁ > 0 for nearest neighbours along the axis,
Jᵢⱼ = J₂ = −κJ₁ < 0 for second neighbours along the axis,

and zero otherwise. The couplings do not depend on temperature. The fields hᵢ have the unit of energy and serve to probe the response; they are zero except in section 6. Boltzmann's constant is k. The lattice is taken to be infinite in all three directions at the end, so that wave vectors become continuous.

The results for T > 0 rest on one further premise, the mean-field approximation defined next. The ground states of section 8 follow from (1) without it.

2. The mean-field free energy

By the Gibbs–Bogoliubov inequality, the quantity ⟨H⟩ − TS, evaluated with any normalised probability distribution of the spins, is an upper bound on the equilibrium free energy. The mean-field approximation consists in minimising this bound over distributions in which the spins are independent. Spin i then takes the value sᵢ with probability (1 + mᵢsᵢ)/2, and its mean mᵢ lies between −1 and 1. Each site has its own mᵢ, so no pattern is imposed in advance.

Independence gives ⟨sᵢsⱼ⟩ = mᵢmⱼ for i ≠ j, and it makes the entropy a sum over sites. Inserting the two probabilities (1 ± m)/2 into −k Σ P ln P gives k[ln 2 − g(m)] for one spin, with

g(m) = ½(1 + m) ln(1 + m) + ½(1 − m) ln(1 − m).

The function to be minimised is therefore

F = F₀ − ½ Σᵢⱼ Jᵢⱼ mᵢ mⱼ − Σᵢ hᵢ mᵢ + kT Σᵢ g(mᵢ),   (2)

where F₀ = −NkT ln 2 is the free energy of the paramagnet, the state with all mᵢ = 0.

Differentiation gives g′(m) = artanh m and g″(m) = 1/(1 − m²) = 1 + m² + m⁴ + …. Integrating this series twice, with g(0) = g′(0) = 0, gives

g(m) = m²/2 + m⁴/12 + m⁶/30 + ….

All the coefficients are positive, so

g(m) ≥ m²/2 + m⁴/12.   (3)

Setting ∂F/∂mᵢ = 0 gives the self-consistency equations

kT artanh mᵢ = Σⱼ Jᵢⱼ mⱼ + hᵢ.   (4)

In zero field the paramagnet solves (4) at every temperature. The ordering temperature is the one below which it ceases to be the minimum of (2).

3. The ordering criterion

The couplings depend on the separation of two sites and not on their position, so plane waves diagonalise the quadratic part of (2). Write the wave vector as K = (p₁, p₂, q), with q along the axis, and define

m(K) = (1/√N) Σᵢ mᵢ exp(−iK·rᵢ).

Parseval's theorem gives Σᵢ mᵢ² = Σ |m(K)|², where the second sum runs over the Brillouin zone. In the same way Σᵢⱼ Jᵢⱼ mᵢ mⱼ = Σ J(K)|m(K)|², with J(K) = Σⱼ Jᵢⱼ exp[iK·(rⱼ − rᵢ)]. Each pair of opposite neighbours contributes twice a cosine:

J(K) = 2J₀(cos p₁b + cos p₂b) + 2J₁ cos qa + 2J₂ cos 2qa.   (5)

In zero field the free energy becomes

F − F₀ = ½ Σ [kT − J(K)] |m(K)|² + kT Σᵢ [g(mᵢ) − mᵢ²/2].   (6)

Let J_max be the largest value of J(K). If kT ≥ J_max, no term in the first sum is negative, and by (3) the second sum is positive unless all mᵢ vanish. The paramagnet is then the global minimum.

If kT < J_max, try mᵢ = A cos(K·rᵢ) with K at the maximum and a small amplitude A. The first sum is negative and of order A², while the second is of order A⁴. For small enough A the free energy lies below F₀. Hence

kT_c = J_max.   (7)

Equation (6) also shows that the transition is continuous. Define the mean square magnetisation M² = (1/N) Σᵢ mᵢ². The mean of mᵢ⁴ is at least M⁴, by the Cauchy–Schwarz inequality. Using this together with (3) and J(K) ≤ kT_c gives

(F − F₀)/N ≥ ½ k(T − T_c) M² + kT M⁴/12.

Below T_c the left side is negative at the minimum, so

M² ≤ 6(T_c − T)/T.

The order therefore vanishes continuously as T rises to T_c, whatever its pattern.

The pattern at onset follows from (6) as well. Since the second sum is positive, the first must be negative at the minimum, which means

Σ [J_max − J(K)] |m(K)|² < k(T_c − T) Σ |m(K)|².

The average of J_max − J(K), weighted with |m(K)|², thus tends to zero as T approaches T_c. The weight of the ordered state concentrates at the wave vectors that maximise J(K).

4. Finding the maximum

Because J₀ > 0, the in-plane part of (5) is largest at p₁ = p₂ = 0, where it equals z₀J₀. The layers therefore order uniformly. With θ = qa, what remains is

J = z₀J₀ + J₁ f(θ),   f(θ) = 2 cos θ − 2κ cos 2θ.

Put c = cos θ and use cos 2θ = 2c² − 1. Then f = 2κ + 2c − 4κc², and completing the square gives

f = 2κ + 1/(4κ) − 4κ(c − c₀)²,   c₀ = 1/(4κ).   (8)

This is a downward parabola in c with its vertex at c₀. A real wave vector confines c to the interval from −1 to 1, which leaves two cases.

For κ ≤ 1/4 the vertex lies at c₀ ≥ 1. The parabola rises throughout the allowed interval, and its largest value is at the end, c = 1. The order is uniform, and since f(0) = 2(1 − κ), the ordering wave vector and temperature are

q_c = 0,   kT_c = kT_u ≡ z₀J₀ + 2J₁(1 − κ).   (9)

This is the straight line that you found.

For κ > 1/4 the vertex lies inside the interval, and the square in (8) can be made to vanish. The order is modulated, with wave vectors ±q_c given by

cos(q_c a) = 1/(4κ),   kT_c = kT_m ≡ z₀J₀ + J₁[2κ + 1/(4κ)].   (10)

Equations (9) and (10) together are the ordering line. Taking T_u and T_m as functions defined for all κ > 0, their difference is

k(T_m − T_u) = J₁[4κ − 2 + 1/(4κ)] = J₁(4κ − 1)²/(4κ).   (11)

For κ > 1/4 the modulated instability therefore comes first on cooling, before the temperature given by a uniform mean field is reached. For κ < 1/4 the temperature T_m is again the higher one, but no real wave vector satisfies cos θ = c₀, so there is no instability at T_m.

5. The Lifshitz point

A Lifshitz point is a point on a line of continuous transitions at which the ordering wave vector starts to move continuously away from zero. Here the two branches meet at

κ_L = 1/4,   kT_L = z₀J₀ + 3J₁/2.   (12)

To see how the wave vector behaves, put Δ = κ − 1/4. The half-angle formula and (10) give

sin²(q_c a/2) = ½[1 − 1/(4κ)] = Δ/(2κ).

As Δ tends to zero from above, the left side tends to (q_c a/2)² and the right side to 2Δ, so

q_c a ≈ √8 (κ − 1/4)^(1/2).   (13)

Here and below, ≈ means that the ratio of the two sides tends to 1 in the stated limit. The wave vector grows from zero with exponent 1/2, and the period 2π/q_c diverges at the Lifshitz point. In the opposite limit of large κ, cos(q_c a) tends to zero and the period falls towards four layers.

The origin of the square root shows in the expansion of f about θ = 0:

f(θ) = 2(1 − κ) − (1 − 4κ)θ² − (16κ − 1)θ⁴/12 + O(θ⁶).   (14)

The coefficient 1 − 4κ is the stiffness against slow variations along the axis. The nearest neighbours contribute 1 to it. The second neighbours contribute −4κ, because they are twice as far away and the distance enters squared. At κ = 1/4 the two cancel, and the leading variation is −θ⁴/4. Just beyond that point the varying part of f is 4Δθ² − θ⁴/4 to leading order, and its maximum lies at θ² = 8Δ, in agreement with (13).

The shape of the ordering line follows by differentiation. On the uniform branch d(kT_c)/dκ = −2J₁. On the modulated branch

d(kT_c)/dκ = J₁[2 − 1/(4κ²)],

which also equals −2J₁ at κ = 1/4. The branches thus join with a common tangent. The second derivative is zero on the uniform branch and J₁/(2κ³) on the modulated one, so it jumps from 0 to 32J₁ at the Lifshitz point. The line has its minimum at κ = 1/√8, where the period is eight layers and kT_c = z₀J₀ + √2 J₁.

6. Response and correlation lengths

Take T > T_c and switch on weak fields hᵢ. To first order artanh mᵢ can be replaced by mᵢ in (4), and a Fourier transform gives

m(K) = χ(K) h(K),   χ(K) = 1/[kT − J(K)].   (15)

Define the reduced temperature t and a scaled version of it by

t = (T − T_c)/T_c,   ε = k(T − T_c)/J₁ = (kT_c/J₁) t.

At the ordering wave vector χ = 1/(kT_c t), so the susceptibility diverges with exponent 1 along the whole line, the Lifshitz point included. The uniform susceptibility is χ(0) = 1/[k(T − T_u)]. For κ > 1/4 it stays finite at T_c, where (11) gives it the value 4κ/[J₁(4κ − 1)²].

For the energy (1), the fluctuation–response relation says that kT ∂⟨sᵢ⟩/∂hⱼ is the connected correlation of spins i and j. I therefore define the mean-field correlation lengths as decay lengths of the response (15).

For the axial length, apply the same weak field h to every spin of layer 0. This field has no Fourier components with p₁ or p₂ different from zero, and the magnetisation of layer n is

mₙ = (h/2πJ₁) ∫ exp(inθ) dθ/D(θ),   (16)

with θ running from −π to π. By (8) and (10) the denominator is

D(θ) = (kT − z₀J₀)/J₁ − f(θ) = k(T − T_m)/J₁ + 4κ(cos θ − c₀)².   (17)

For n > 0, close the contour with two vertical lines at Re θ = ±π that run up to infinity. Their contributions cancel because the integrand is periodic, and the integrand vanishes far up in the half-plane. By the residue theorem, mₙ is a sum of terms proportional to exp(inθ), one for each zero θ = x + iy of D with y > 0. Each term decays as exp(−ny) and oscillates with wave number x. A double zero multiplies the exponential by a linear function of n and leaves its decay length unchanged. The zero closest to the real axis decays most slowly, so

ξ_ax = a/y, with the smallest y.

Setting (17) to zero gives the values of c = cos θ at the zeros:

c = c₀ ± √[k(T_m − T)/(4κJ₁)].   (18)

To extract y from a complex c, note that c + 1 = 2 cos²(θ/2) and c − 1 = −2 sin²(θ/2). Taking moduli gives |c + 1| = cosh y + cos x and |c − 1| = cosh y − cos x. Their sum yields

cosh y = ½(|c + 1| + |c − 1|).   (19)

There are three cases.

(a) Uniform side, κ < 1/4. Here T_c = T_u. For T_u < T < T_m both roots (18) are real and larger than 1, so x = 0 and cosh y = c. The smaller root sets the length. With (11) it reads

c = c₀ − (c₀ − 1) √[1 − 4κε/(1 − 4κ)²].

Since c₀ − 1 = (1 − 4κ)/(4κ), expansion to first order in ε gives c − 1 ≈ ε/[2(1 − 4κ)]. Comparing with cosh y − 1 ≈ y²/2 gives, as t tends to zero,

ξ_ax ≈ a √[(1 − 4κ)/ε] ∝ t^(−1/2).   (20)

Above T_m the roots (18) are complex and the decay is accompanied by oscillation. This gives a meaning to the continuation of (10) to κ < 1/4: it is the line in the paramagnetic phase at which the response changes from plain to oscillating decay.

(b) Modulated side, κ > 1/4. Here T_c = T_m, and the roots are c = c₀ ± iη with η² = ε/(4κ) and c₀ < 1. Both give the same y. For small η,

|c ± 1| = (1 ± c₀) + η²/[2(1 ± c₀)] + O(η⁴).

Equation (19) then gives cosh y − 1 ≈ η²/[2(1 − c₀²)], or y² ≈ ε/[4κ(1 − c₀²)]. Hence

ξ_ax ≈ a √{[4κ − 1/(4κ)]/ε} ∝ t^(−1/2).   (21)

This is the decay length of the envelope of an oscillation whose wave vector tends to q_c.

(c) Lifshitz point, κ = 1/4. The amplitudes in (20) and (21) both vanish at this value of κ, so we return to (18). Now c₀ = 1 and c = 1 ± i√ε, which gives |c − 1| = √ε and |c + 1| = √(4 + ε). Equation (19) becomes

cosh(a/ξ_ax) = ½[√ε + √(4 + ε)].   (22)

For small ε the right side is 1 + √ε/2 + O(ε). Thus y² ≈ √ε, and

ξ_ax ≈ a ε^(−1/4) = a [J₁/(kT_L)]^(1/4) t^(−1/4).   (23)

The exponent is halved because the temperature term in D is balanced by θ⁴ instead of θ².

For the in-plane length, apply a weak field to one plane of sites perpendicular to the first in-plane direction, and let it vary along the axis with wave vector q_c. The wave vectors involved are K = (p₁, 0, ±q_c), for which

kT − J(K) = k(T − T_c) + 2J₀(1 − cos p₁b).

The same contour argument applies. The zero lies at p₁ = i/ξ_in, with

cosh(b/ξ_in) = 1 + k(T − T_c)/(2J₀),   (24)

and for small t this gives

ξ_in ≈ b [J₀/(kT_c)]^(1/2) t^(−1/2).   (25)

The in-plane exponent is 1/2 for every κ. At the Lifshitz point the two lengths therefore diverge with different exponents, and ξ_in grows as the square of ξ_ax.

7. Scaling near the Lifshitz point

The three cases fit into one expression. Inserting (14) into (15), with p² = p₁² + p₂², and keeping the leading terms gives

1/χ = k(T − T_u) + J₀b²p² + J₁(θ⁴/4 − 4Δθ²).   (26)

Multiply θ by a factor λ, both p and Δ by λ², and T − T_u by λ⁴. Every term in (26) is then multiplied by λ⁴. The terms left out begin with θ⁶, Δθ⁴ and p⁴, which are multiplied by λ⁶, λ⁶ and λ⁸. Relative to the terms kept, they vanish as λ tends to zero.

A temperature distance of order λ⁴ thus goes with an axial length of order 1/λ and an in-plane length of order 1/λ², which reproduces (23) and (25). Likewise Δ of order λ² goes with a wave vector of order λ, which reproduces (13). The ratio Δ²/ε is unchanged by the rescaling, so it decides which axial law holds. For small Δ and ε, the law (23) holds when ε ≫ Δ², and (20) or (21) holds when ε ≪ Δ².

8. Zero temperature and κ = 1/2

At T = 0 we minimise (1) directly, taking L to be a multiple of four. The in-plane energy is lowest when each layer is uniform, and it is then −z₀J₀/2 per spin. The axial energy is a sum over columns of spins. Both parts reach their minima together if we find a best column and copy it across the layers.

For one column, define wₙ = (1 − sₙsₙ₊₁)/2. It equals 1 if there is a wall between layers n and n + 1, and 0 otherwise. Since sₙ₊₁² = 1,

sₙsₙ₊₁ = 1 − 2wₙ,   sₙsₙ₊₂ = (1 − 2wₙ)(1 − 2wₙ₊₁).

Let W = Σ wₙ be the number of walls and Q = Σ wₙwₙ₊₁ the number of pairs of walls on adjacent bonds. The column energy is −J₁(L − 2W) + κJ₁(L − 4W + 4Q), or

E/J₁ = −(1 − κ)L + 2(1 − 2κ)W + 4κQ.   (27)

For κ < 1/2 every wall costs energy. The ground state is the ferromagnet, with axial energy −(1 − κ)J₁ per spin.

For κ > 1/2 an isolated wall lowers the energy. As long as W ≤ L/2 the walls can be kept apart, so that Q = 0, and the energy falls as W grows. For W > L/2, at most L − W walls can directly follow an empty bond, so Q ≥ 2W − L. The last two terms of (27) are then at least (1 − 2κ)L + (2 + 4κ)(W − L/2), which rises with W. The minimum is therefore at W = L/2 and Q = 0. This is the structure ↑↑↓↓, with axial energy −κJ₁ per spin.

At κ = 1/2 the coefficient of W vanishes. Every stacking with Q = 0, that is, every stacking whose domains are at least two layers thick, has the same lowest energy. To count them, let Ωₙ be the number of such wall patterns on an open run of n bonds. A pattern ends either in an empty bond, preceded by any allowed pattern of n − 1 bonds, or in an empty bond followed by a wall, preceded by any allowed pattern of n − 2 bonds. Hence

Ωₙ = Ωₙ₋₁ + Ωₙ₋₂.

The larger root of the characteristic equation r² = r + 1 is (1 + √5)/2, and Ωₙ grows as the nth power of that number. Infinitely many periodic structures are degenerate at κ = 1/2, T = 0, which is why it is called the multiphase point. The logarithm of the degeneracy grows with the number of layers and not with their area, so the entropy per spin vanishes in the infinite lattice.

The two special values of κ can now be compared. At T_c the amplitude is infinitesimal, so a cosine of any wave vector is an admissible profile, and the maximum of f over all θ decides. At T = 0 the profile must equal ±1 on every layer. The ferromagnet and ↑↑↓↓ are pure waves that meet this condition, with θ = 0 and θ = π/2, and their axial energies per spin are −J₁f(θ)/2. Thus κ = 1/4 is where the curvature f″(0) changes sign, while κ = 1/2 is where f(0) = f(π/2).

At T = 0 the function (2) is linear in each mᵢ separately, so it attains its minimum at mᵢ = ±1 and gives the same ground-state energy. For 1/4 < κ < 1/2 the mean-field magnet therefore orders into a modulated state at T_c and ends as a ferromagnet at T = 0. The ordering line itself is smooth at κ = 1/2, where (10) gives a period of six layers.

9. Numerical illustration: a magnet tuned by a field

Consider a model uniaxial magnet with the assumed parameters J₀/k = 15 K, J₁/k = 40 K, a = 0.5 nm and b = 0.4 nm. Assume also that an applied field B acts through J₂ alone and adds no term linear in the spins, so that hᵢ = 0 and

κ(B) = κ₀ − σB,

with the assumed values κ₀ = 0.35 and σ = 0.1 per tesla. All the numbers below belong to this model.

By (12), the Lifshitz point lies at

B_L = (κ₀ − 1/4)/σ = 1.00 T,   T_L = 120.0 K.

The order at onset is modulated below B_L and uniform above it. Equations (9) and (10) give:

B = 0: κ = 0.35, T_c = 116.6 K, period 4.05 nm
B = 0.5 T: κ = 0.30, T_c = 117.3 K, period 5.36 nm
B = 0.9 T: κ = 0.26, T_c = 119.3 K, period 11.3 nm
B = B_L: κ = 1/4, T_c = 120.0 K, Lifshitz point
B = 1.5 T: κ = 0.20, T_c = 124.0 K, uniform order

Both branches pass through the Lifshitz point with the slope dT_c/dB = 2σJ₁/k = 8.0 K per tesla. At B = 0.9 T, equation (10) gives q_c a = 0.278, and the square-root law (13) gives 0.283.

Now hold the field at B_L and cool towards T_L. Equations (22) and (24) give:

t = 0.01: ξ_ax = 1.19 nm, ξ_in = 1.42 nm
t = 0.0001: ξ_ax = 3.79 nm, ξ_in = 14.1 nm

Between these two temperatures the axial length grows by a factor of 3.20, against 3.16 from the limiting law t^(−1/4). The in-plane length grows by a factor of 9.97, against 10 from t^(−1/2).

At B = 0, equations (18) and (19) give axial lengths of 2.49 nm and 24.3 nm at the same two values of t. Their ratio is 9.74, close to the value for the exponent 1/2 that (21) gives away from the Lifshitz point.